# Specific channel resistance of a two-channel silicon-carbide MOSFET cell

## Problem

A planar silicon-carbide power MOSFET is built from parallel stripes. The pattern repeats with a pitch $p=8$ µm. Each repeat, or cell, contains two channels, one on either side of a common drain region, and each channel has length $L=0.5$ µm. The electron mobility in the channels is $\mu=20$ cm²/Vs, the gate oxide is $t_{ox}=50$ nm thick, and the gate is held $V_{ov}=12$ V above threshold.

(a) What is the specific channel resistance at small drain voltage?

(b) How does it change when the drain voltage is not negligible?

(c) How does it change when additional electrons become trapped at the oxide interface while the gate voltage stays fixed?

The specific resistance is resistance multiplied by chip area, so that a larger chip has the same specific value and a smaller resistance. Only the channels are counted here. The complete on-resistance also contains the drift layer, the region between the channels, the substrate and the contacts.

The mobility is an effective one: it multiplies the whole charge $C_{ox}V_{ov}$ induced above threshold. If only a fraction $f$ of that charge moves, with mobility $\mu_m$, then $\mu=f\mu_m$. The trapping present at the start is therefore already contained in $\mu$ and must not be subtracted again.

## A first estimate by scaling

Let $W$ be the channel width, measured along the stripe. A conducting sheet has a resistance proportional to $L/W$, and the cell occupies an area $pW$. The product is proportional to $Lp$, and $W$ drops out. The conductance of the sheet grows in proportion to the mobility and to the charge per area, which is of order $C_{ox}V_{ov}$. Hence

$$
R_{sp}\sim\frac{Lp}{\mu C_{ox}V_{ov}},
$$

with a numerical factor that scaling does not supply.

With an oxide permittivity of about $3.5\times10^{-13}$ F/cm, the capacitance is about $7\times10^{-8}$ F/cm² and the charge about $8\times10^{-7}$ C/cm². Multiplication by 20 cm²/Vs gives a sheet conductance near $1.7\times10^{-5}$ S, or a sheet resistance near 60 kΩ per square. The product of the lengths is

$$
Lp=(0.5\times10^{-4}\ \text{cm})(8\times10^{-4}\ \text{cm})=4\times10^{-8}\ \text{cm}^2 .
$$

The estimate is therefore about $2.4$ mΩ cm², up to the missing factor.

## Solution at small drain voltage

**Charge.** The oxide is a parallel-plate capacitor with relative permittivity 3.9:

$$
C_{ox}=\frac{\varepsilon_{ox}}{t_{ox}}
=\frac{3.453\times10^{-13}\ \text{F/cm}}{50\times10^{-7}\ \text{cm}}
=6.906\times10^{-8}\ \text{F/cm}^2 .
$$

In the charge-sheet model, all gate voltage above threshold induces channel electrons. The magnitude of their charge per area is

$$
Q=C_{ox}V_{ov}=(6.906\times10^{-8})(12)\ \text{C/cm}^2=0.829\ \mu\text{C/cm}^2,
$$

which corresponds to $Q/q=5.17\times10^{12}$ electrons per cm², where $q$ is the elementary charge.

**One channel.** Let $x$ run from source to drain and let $V(x)$ be the channel voltage relative to the source. Averaged over the whole induced charge, the electrons drift with speed $\mu\,dV/dx$, so the magnitude of the current is charge per area times width times speed:

$$
I_1=WQ\mu\frac{dV}{dx}.
$$

At small drain voltage $V_D$ the charge is uniform. Since $I_1$ is the same at every $x$, so is $dV/dx$, which equals $V_D/L$. Thus

$$
R_1=\frac{V_D}{I_1}=\frac{L}{W\mu Q}=R_{sh}\frac{L}{W},
\qquad R_{sh}=\frac{1}{\mu Q}=60.3\ \text{k}\Omega\ \text{per square}.
$$

The width-normalised resistance of one channel is $R_1W=R_{sh}L=3.02$ Ω cm.

**Two channels.** Both channels have the same voltage between their ends and feed the same drain region. Their currents add, so the cell resistance is $R_1/2$, and its width-normalised value is $1.51$ Ω cm.

**Area.** The 8 µm pitch contains both channels, so the area of one cell is $pW$. Multiplication gives

$$
R_0=\frac{R_1}{2}\,pW=\frac{L}{2W\mu C_{ox}V_{ov}}\,pW
=\frac{Lp}{2\mu C_{ox}V_{ov}} .
$$

For the given numbers,

$$
R_0=(1.508\ \Omega\,\text{cm})(8\times10^{-4}\ \text{cm})
=1.21\times10^{-3}\ \Omega\,\text{cm}^2=1.21\ \text{m}\Omega\,\text{cm}^2 .
$$

Since 1 cm² is 100 mm², this is also 121 mΩ mm². In the numerical output, the line "Same in other unit" carries a wrong unit label; its value, 120.663, is in mΩ mm².

The halving depends on what the pitch means. If 8 µm were the distance assigned to each single channel, the factor of two would be absent and the result would be 2.41 mΩ cm².

## Solution at finite drain voltage

Towards the drain the channel voltage rises, and two things reduce the electron charge. The voltage across the oxide falls, and the depletion layer beneath the channel widens, so that more of the gate charge is balanced by fixed acceptors.

To derive both effects, let $\psi_T$ be the surface potential at threshold and $Q_d(\psi)$ the magnitude of the depletion charge at surface potential $\psi$. At a point where the channel voltage is $V$, strong inversion requires a surface potential of about $\psi_T+V$. The gate voltage, counted from flat band, is the sum of the surface potential and the oxide voltage:

$$
V_G-V_{FB}=\psi_T+V+\frac{Q(V)+Q_d(\psi_T+V)}{C_{ox}} .
$$

At the source end and at threshold, $V=0$ and $Q$ is neglected, so

$$
V_T-V_{FB}=\psi_T+\frac{Q_d(\psi_T)}{C_{ox}} .
$$

Subtracting the second equation from the first and solving for $Q$ gives

$$
Q(V)=C_{ox}(V_{ov}-V)-\left[Q_d(\psi_T+V)-Q_d(\psi_T)\right].
$$

For a uniform acceptor density $N_A$ and semiconductor permittivity $\varepsilon_s$, a depletion layer of thickness $w$ has charge $Q_d=qN_Aw$ and potential drop $\psi=qN_Aw^2/(2\varepsilon_s)$. Eliminating $w$ gives

$$
Q_d=\sqrt{2\varepsilon_sqN_A\psi},\qquad
C_d=\left.\frac{dQ_d}{d\psi}\right|_{\psi_T}
=\sqrt{\frac{\varepsilon_sqN_A}{2\psi_T}} .
$$

For $V\ll\psi_T$ the square bracket is approximately $C_dV$. The charge then becomes

$$
Q(V)\approx C_{ox}(V_{ov}-bV),\qquad b=1+\frac{C_d}{C_{ox}} .
$$

The current in one channel is constant along $x$. Integrating $I_1\,dx=W\mu Q(V)\,dV$ from source to drain gives

$$
I_1L=W\mu C_{ox}\left(V_{ov}V_D-\frac{b}{2}V_D^2\right).
$$

The cell current is $2I_1$. Hence

$$
R=\frac{V_D}{2I_1}\,pW
=\frac{Lp}{2\mu C_{ox}(V_{ov}-bV_D/2)}
=\frac{R_0}{1-bV_D/(2V_{ov})} .
$$

The factor one half multiplying $bV_D$ arises because the charge loss grows linearly with voltage from zero at the source to its full value at the drain.

Take a current density of 200 A/cm². The small-voltage result gives a channel voltage of $200\times1.2066\times10^{-3}=0.241$ V. With a rough acceptor density of $10^{17}$ cm⁻³ and $\psi_T=2.95$ V, the depletion factor is $b=1.70$. This is a one-dimensional value and only a rough one: the depletion layer is about 0.18 µm thick, which is not small beside the 0.5 µm channel, so the source and drain regions share part of its charge. With this value,

$$
\frac{bV_D}{2V_{ov}}=\frac{1.70\times0.241}{24}=0.0171,
\qquad R=\frac{1.207}{1-0.0171}=1.23\ \text{m}\Omega\,\text{cm}^2 .
$$

The increase is 1.7 % of $R_0$. Because the voltage was held at 0.241 V while the resistance rose, the current density is then about 197 A/cm² rather than 200.

The opposite limit shows where the resistance picture ends. The current formula has its maximum where $V_{ov}-bV_D=0$, at $V_D=V_{ov}/b\approx7$ V. There the ratio $V_D/I$ has doubled, and the charge at the drain end vanishes in this model. This voltage is only a rough guide, since $V\ll\psi_T$ no longer holds: the full square-root law moves it to about 8.1 V. Constant mobility may also fail there, since at 7 V the mean of $\mu\,dV/dx$ is already about 0.3 of a saturation velocity of $10^7$ cm/s, and the moving electrons are faster by $1/f$.

## Comparison of the estimate and the solution

The scaling estimate gives 2.4 mΩ cm² and the small-voltage solution gives 1.21 mΩ cm². Both contain the same combination of $L$, $p$, $\mu$, $C_{ox}$ and $V_{ov}$. The whole difference is the factor of two for the parallel channels, which cannot be found from dimensions. At finite voltage the solution adds a dependence on $V_D/V_{ov}$, a dimensionless ratio to which the simple estimate is also blind.

A separate nodal calculation joined source, channel, drain, second channel and source into one resistor network, with 100 segments per channel. At a drain voltage of 1 mV, it gave 1.2067 mΩ cm², against 1.2066 from the formula for $R_0$. With the full square-root law for the depletion charge and 0.241 V at the drain, it gave 1.2275 mΩ cm², in agreement with the linearised formula to better than 0.1 %.

## Bias instability

Suppose that gate bias causes $N_t$ additional electrons per area to be trapped at the oxide interface. At fixed gate voltage they take up part of the charge induced above the original threshold, and the charge left for the channel is

$$
Q'=C_{ox}V_{ov}-qN_t=C_{ox}(V_{ov}-\Delta V_T),\qquad
\Delta V_T=\frac{qN_t}{C_{ox}} .
$$

The trapped charge therefore acts as a positive threshold shift. Suppose that $\mu$ is unchanged, which means that the same fraction $f$ of the remaining charge $Q'$ moves, with the same mobility $\mu_m$. Replacing $V_{ov}$ by $V_{ov}-\Delta V_T$ in $R_0$ then gives

$$
R'=\frac{R_0}{1-\Delta V_T/V_{ov}},\qquad
\frac{R'-R_0}{R_0}=\frac{\Delta V_T}{V_{ov}-\Delta V_T} .
$$

For an assumed density $N_t=2\times10^{11}$ cm⁻², the shift is 0.464 V. The resistance rises by $0.464/(12-0.464)=4.0$ %, to 1.26 mΩ cm². Net positive trapped charge would reverse the sign of the shift and lower the resistance.

The same shift matters more at weak gate drive. At an initial overdrive of 4 V, the fractional increase would be $0.464/3.536=13$ %. The formula diverges as $\Delta V_T$ approaches $V_{ov}$, but the true resistance stays finite there, because some electrons remain at and below threshold, which the charge-sheet model neglects.

A resistance change at one gate voltage does not reveal its cause. A threshold shift of 0.464 V and a mobility loss of about 4 % have nearly the same effect at 12 V overdrive. The reciprocal form separates them:

$$
\frac{1}{R_0}=\frac{2\mu C_{ox}}{Lp}(V_G-V_T).
$$

A plot of $1/R_0$ against $V_G$ has a slope set by mobility and an intercept on the voltage axis set by threshold. This reading requires a mobility independent of gate voltage, and the other series resistances must first be removed. In real SiC channels the effective mobility does depend on gate voltage, and the reading is then only qualitative. With $\mu=\mu_0/(1+\theta V_{ov})$ and $\theta=0.02$ V⁻¹, for example, a line fitted near 12 V overdrive has its intercept about 2.9 V below threshold, and a pure shift of 0.464 V appears as 0.68 V together with a 1.5 % change of slope.

## How good is the charge-sheet value?

**Surface potential.** The surface potential does not stay fixed above threshold. A solution of Poisson's equation with Fermi-Dirac electrons, the rough material values in the output, and threshold defined by equal surface electron and acceptor densities gives a mobile charge of 0.974 times $C_{ox}V_{ov}$. The missing 2.6 % corresponds to about 0.31 V of the 12 V. Of this, $3.173-2.954=0.219$ V is the rise in surface potential, and the remaining 0.09 V is a net value: additional depletion charge takes about 0.11 V, less about 0.02 V for the mobile charge already present at threshold. At fixed $\mu$, the resistance would be about $1/0.974-1=2.7$ % higher.

Between 11 and 13 V overdrive, the slope of the calculated charge against gate voltage is 0.993 times $C_{ox}$. Most of the deficit is thus a nearly constant voltage offset. It is largely absorbed if threshold is found by extrapolating the straight part of the charge curve.

**Quantum displacement.** The electrons also lie at a mean distance $z$ from the oxide. This adds a semiconductor layer in series with the oxide, equivalent to an extra oxide thickness $z\varepsilon_{ox}/\varepsilon_s$. In a triangular well with a hard wall and mean field $F$, the lowest level is

$$
E=2.338\left(\frac{\hbar^2q^2F^2}{2m}\right)^{1/3},
$$

where 2.338 is the magnitude of the first zero of the Airy function, required by the vanishing wave function at the wall. For a linear potential the virial theorem gives a mean kinetic energy of half the mean potential energy, so $E=\tfrac32qFz$ and $z=2E/(3qF)$. With $F=(Q_d+Q/2)/\varepsilon_s$ and a rough mass of 0.33 electron masses, $z$ is about 1.75 nm for electrons in this lowest level. The equivalent oxide is 0.70 nm, or 1.4 % of 50 nm. This is not a separate term to be added to the 2.6 % above: the classical charge already lies about 0.65 nm from the oxide, while quantisation also raises the surface potential needed for a given charge. A self-consistent solution of the Schrödinger and Poisson equations at the same gate voltage gives a mean distance of 1.9 nm and a mobile charge of 0.960 times $C_{ox}V_{ov}$, so the resistance is about 4.2 % higher rather than 2.7 %.

**Velocity saturation.** At 0.241 V the mean field along the channel is 4.83 kV/cm. The product $\mu\,dV/dx$, the speed averaged over the whole induced charge, is about 1 % of a rough saturation velocity of $10^7$ cm/s. If only a fraction $f$ of the charge moves, its speed is larger by $1/f$. Even for $f=0.2$ it is only about 5 % of the saturation velocity, so constant mobility is reasonable in this respect.

**Temperature.** Heating from 300 K to 448 K moves the calculated threshold by −0.22 V if the gap, electron affinity, gate work function and trapped charge are held fixed and all acceptors are taken as ionised. The charge-sheet formula would then give a fall in resistance of $1-12/12.218=1.8$ % at fixed gate voltage and mobility. This is too large, because the rise of the surface potential above threshold grows with temperature and takes back almost half of the gain: Poisson's equation at fixed gate voltage gives a fall of about 1.0 %, and about 0.75 % if the acceptors lie 0.2 eV deep and are only partly ionised. Release of trapped electrons and the temperature dependence of mobility are left out, and either may be larger.

**Oxide.** The oxide supports both mobile and depletion charge, and its field is 3.2 MV/cm, above the 2.4 MV/cm obtained from 12 V alone. This is well below the rough breakdown field of good silicon dioxide, about 10 MV/cm. For tunnelling through a triangular barrier of height $\Phi$ in an oxide field $F_{ox}$, with tunnelling mass $m_t$, the exponent is

$$
\frac{2}{\hbar}\int_0^{\Phi/(qF_{ox})}\!\sqrt{2m_t(\Phi-qF_{ox}x)}\,dx
=\frac{4\sqrt{2m_t}\,\Phi^{3/2}}{3\hbar qF_{ox}}\approx62
$$

for the rough values $\Phi=2.7$ eV and $m_t=0.42$ electron masses. The resulting Fowler-Nordheim current is of order $10^{-20}$ A/cm², but it is very sensitive to the barrier: electrons starting from the lowest level, about 0.2 eV above the band edge, see about 2.5 eV, which gives an exponent of 55 and about $2\times10^{-17}$ A/cm². Either value is negligible beside the channel current. It is not a prediction of total gate leakage, since conduction through defects is omitted.

## The real device

The parameters are in the regime of a planar 4H-SiC power MOSFET. With a threshold of a few volts, an overdrive of 12 V means a gate voltage of roughly 15 to 17 V, and an effective mobility of order 20 cm²/Vs is typical of a nitrided oxide interface. The assumption on which the number depends most is a single, known mobility. In real channels it varies with processing, gate voltage and temperature. A mobility 25 % higher, with everything else fixed, would lower the result by 20 %, to 0.97 mΩ cm². That is far more than the corrections of one to four per cent found above, so 1.2 mΩ cm² is as fine a statement as the model deserves.

## Numbers as computed

```
Channel length: 0.5 um
Cell pitch: 8.0 um
Mobility: 20 cm2/Vs
Oxide thickness: 50 nm
Overdrive: 12 V
Oxide permittivity: 3.4531e-13 F/cm
Oxide capacitance: 6.9063e-08 F/cm2
Mobile charge: 0.8288 uC/cm2
Electron sheet density: 5.173e+12 cm^-2
Sheet resistance: 60.33 kohm per square
One channel, resistance times width: 3.0166 ohm cm
Two channels, resistance times width: 1.5083 ohm cm
SPECIFIC CHANNEL RESISTANCE: 1.2066 mohm cm2
Same in other unit: 120.663 ohm mm2 / 10
Nodal whole-cell result: 1.2067 mohm cm2
If second channel forgotten: 2.413 mohm cm2
Rough acceptor density: 1.0e+17 cm^-3
Rough SiC relative permittivity: 9.7
Rough SiC gap: 3.23 eV
Rough band densities Nc, Nv: 1.7e+19, 2.5e+19 cm^-3
Surface potential at threshold: 2.954 V
Surface potential at overdrive: 3.173 V
Poisson charge / sheet formula: 0.9742
Poisson charge slope / c_ox: 0.9925
Rough mass normal to oxide: 0.33 electron masses
Quantum mean distance from oxide: 1.75 nm
Equivalent extra oxide: 0.70 nm
Extra oxide / oxide: 1.41 %
Assumed current density: 200 A/cm2
Channel voltage from low-bias R: 0.241 V
Depletion-charge factor b: 1.699
R at this channel voltage: 1.2275 mohm cm2
Change from drain voltage: +1.73 %
Mean lateral field: 4.83 kV/cm
Rough saturation velocity: 1.0e+07 cm/s
Mobility times field / v_sat: 0.97 %
Assumed additional trapped electrons: 2.0e+11 cm^-2
Threshold shift from trapping: +0.464 V
R after trapping: 1.2552 mohm cm2
Change from trapping: +4.02 %
Temperatures: 300.00 and 448.15 K
Threshold shift on heating: -0.218 V
R hot, fixed mobility: 1.1851 mohm cm2
Change on heating, fixed mobility: -1.79 %
R for mobility 25 % higher: 0.9653 mohm cm2
Change from that mobility: -20.0 %
Oxide field: 3.18 MV/cm
Rough oxide barrier: 2.7 eV
Rough oxide tunnelling mass: 0.42 electron masses
Tunnelling exponent: 61.7
Fowler-Nordheim current: 2.2e-20 A/cm2
```
